# Does the choice of ROHF canonicalization matter to the SCF loop?: test program

```python
"""
Result under test: in high-spin ROHF the diagonal blocks of the effective Fock
matrix R do not alter a stationary solution or its energy, but they decide
whether strict aufbau keeps that solution and how fast the loop converges.
Spaces: closed (0), open (1), virtual (2). Fa, Fb: alpha and beta Fock matrices.
Off-diagonal blocks of R: closed-open Fb, open-virtual Fa, closed-virtual mean.
Diagonal block of each space: a*Fa + b*Fb + shift, given as (a, b, shift).
Error factor per cycle: 1 - mu, with H v = mu W D v, where H is the energy
Hessian, W the gradient weights (2, 2, 4) and D the differences of R blocks.
Energies are in hartree (Eh).
"""
import numpy as np
from scipy.linalg import eigh, expm
from scipy.constants import physical_constants
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
MEAN = (0.5, 0.5, 0.0)
CHOICES = {
    "mean": (MEAN, MEAN, MEAN),
    "alpha-open": (MEAN, (1.0, 0.0, 0.0), MEAN),
    "Roothaan": ((-0.5, 1.5, 0.0), MEAN, (1.5, -0.5, 0.0)),
    "shifted": (MEAN, (0.5, 0.5, 0.3), (0.5, 0.5, 0.6)),
}


class Rohf:
    def __init__(self, h, eri, n_closed, n_open, e_nuc=0.0):
        n = len(h)
        self.h, self.n, self.e_nuc = h, n, e_nuc
        self.nc, self.nocc = n_closed, n_closed + n_open
        self.jmat = eri.reshape(n * n, n * n)
        self.kmat = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n).copy()
        self.spaces = [slice(0, self.nc), slice(self.nc, self.nocc),
                       slice(self.nocc, n)]
        self.label = np.array([0] * n_closed + [1] * n_open
                              + [2] * (n - self.nocc))
        self.pairs = [(a, i) for i in range(n) for a in range(n)
                      if self.label[a] > self.label[i]]
        self.weight = np.array([4.0 if self.label[a] - self.label[i] == 2
                                else 2.0 for a, i in self.pairs])

    def projectors(self, c):
        ca, cb = c[:, :self.nocc], c[:, :self.nc]
        return np.array([ca @ ca.T, cb @ cb.T])

    def focks(self, c):
        pa, pb = self.projectors(c)
        shape = (self.n, self.n)
        coul = (self.jmat @ (pa + pb).ravel()).reshape(shape)
        fa = self.h + coul - (self.kmat @ pa.ravel()).reshape(shape)
        fb = self.h + coul - (self.kmat @ pb.ravel()).reshape(shape)
        return pa, pb, fa, fb

    def energy(self, c):
        pa, pb, fa, fb = self.focks(c)
        return self.e_nuc + 0.5 * (np.sum(pa * (self.h + fa))
                                   + np.sum(pb * (self.h + fb)))

    def effective(self, c, choice):
        _, _, fa, fb = self.focks(c)
        fa, fb = c.T @ fa @ c, c.T @ fb @ c
        r = 0.5 * (fa + fb)
        cl, op, vi = self.spaces
        r[cl, op], r[op, cl] = fb[cl, op], fb[op, cl]
        r[op, vi], r[vi, op] = fa[op, vi], fa[vi, op]
        for s, (a, b, shift) in zip(self.spaces, CHOICES[choice]):
            block = a * fa[s, s] + b * fb[s, s]
            r[s, s] = block + shift * np.eye(len(block))
        return 0.5 * (r + r.T)

    def levels(self, c, choice):
        r = self.effective(c, choice)
        return [np.linalg.eigvalsh(r[s, s]) if s.stop > s.start
                else np.array([]) for s in self.spaces]

    def ordered(self, c, choice):
        lev = self.levels(c, choice)
        return all(low[-1] < up[0] for low, up in zip(lev, lev[1:])
                   if len(up))

    def step(self, c, choice):
        return c @ np.linalg.eigh(self.effective(c, choice))[1]

    def iterate(self, c, choice, limit, tol):
        old = self.projectors(c)
        for cycle in range(1, limit + 1):
            c = self.step(c, choice)
            new = self.projectors(c)
            change = np.linalg.norm(new - old)
            old = new
            if change < tol:
                break
        return c, cycle, change

    def rotate(self, c, kappa):
        x = np.zeros((self.n, self.n))
        for (a, i), value in zip(self.pairs, kappa):
            x[a, i], x[i, a] = value, -value
        return c @ expm(x)


# ---- Two-orbital model: p is diffuse (index 0), d is compact (index 1) ----
hp, hd, jpp, jdd, jpd, kpd = -2.0, -2.36, 0.4, 0.8, 0.5, 0.04
eri2 = np.zeros((2, 2, 2, 2))
eri2[0, 0, 0, 0], eri2[1, 1, 1, 1] = jpp, jdd
eri2[0, 0, 1, 1] = eri2[1, 1, 0, 0] = jpd
for idx in [(0, 1, 0, 1), (0, 1, 1, 0), (1, 0, 0, 1), (1, 0, 1, 0)]:
    eri2[idx] = kpd
h2 = np.diag([hp, hd])
model = Rohf(h2, eri2, 1, 1)


def determinant_energy(spin_orbitals):
    e = sum(h2[p, p] for p, _ in spin_orbitals)
    for p, sp in spin_orbitals:
        for q, sq in spin_orbitals:
            e += 0.5 * (eri2[p, p, q, q] - (sp == sq) * eri2[p, q, q, p])
    return e


e_ppd = determinant_energy([(0, 0), (0, 1), (1, 0)])
e_pdd = determinant_energy([(1, 0), (1, 1), (0, 0)])
start_ppd = np.eye(2)
start_pdd = np.eye(2)[:, ::-1].copy()
assert abs(model.energy(start_ppd) - e_ppd) < 1e-12
assert abs(model.energy(start_pdd) - e_pdd) < 1e-12
print("MODEL, three electrons in p and d, energies in Eh")
print(f"h_p {hp:.2f}, h_d {hd:.2f}, J_pp {jpp:.2f}, J_dd {jdd:.2f}, "
      f"J_pd {jpd:.2f}, K_pd {kpd:.2f}")
print(f"E(p2 d1) {e_ppd:.4f} Eh, E(p1 d2) {e_pdd:.4f} Eh")
print(f"E(p1 d2) - E(p2 d1): {e_pdd - e_ppd:.4f} Eh = "
      f"{(e_pdd - e_ppd) * HARTREE_EV:.3f} eV")
final = {}
for name in ("mean", "alpha-open"):
    for text, c0 in (("p2 d1", start_ppd), ("p1 d2", start_pdd)):
        lev = model.levels(c0, name)
        c1, cyc, change = model.iterate(c0, name, 50, 1e-10)
        assert change < 1e-10
        final[name, text] = model.energy(c1)
        print(f"{name}, start {text}: closed {lev[0][0]:.3f}, open "
              f"{lev[1][0]:.3f}, final E {final[name, text]:.4f} Eh, "
              f"cycles {cyc}")
assert e_pdd > e_ppd
assert abs(final["mean", "p2 d1"] - e_ppd) < 1e-10
assert abs(final["alpha-open", "p2 d1"] - e_pdd) < 1e-10

# ---- Triplet CH2: local convergence factors ----
bond, angle = 1.08, 134.0
half = np.radians(angle / 2)
y, z = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["C", (0, 0, 0)], ["H", (0, y, z)], ["H", (0, -y, z)]],
            basis="6-31g", spin=2, verbose=0)
mf = scf.ROHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
ch2 = Rohf(mol.intor("int1e_kin") + mol.intor("int1e_nuc"),
           mol.intor("int2e"), 3, 2, mol.energy_nuc())
guess = np.array(mf.mo_coeff)[:, np.argsort(-np.array(mf.mo_occ),
                                            kind="stable")]
sol, _, change = ch2.iterate(guess, "shifted", 3000, 1e-11)
assert change < 1e-11
e_sol = ch2.energy(sol)
assert abs(e_sol - mf.e_tot) < 1e-8

rng = np.random.default_rng(7)
npair = len(ch2.pairs)
unit = np.eye(npair)
# The gradient is tested away from the solution, where it is not zero.
displaced = ch2.rotate(sol, 0.1 * rng.normal(size=npair))
r_disp = ch2.effective(displaced, "mean")
formula = ch2.weight * np.array([r_disp[a, i] for a, i in ch2.pairs])
d = 1e-4
numeric = np.array([(ch2.energy(ch2.rotate(displaced, d * u))
                     - ch2.energy(ch2.rotate(displaced, -d * u))) / (2 * d)
                    for u in unit])
grad_error = np.max(np.abs(formula - numeric))
assert np.max(np.abs(numeric)) > 1e-2 and grad_error < 5e-6

# The Hessian uses energies only, not the effective Fock matrix.
d = 3e-3
hess = np.zeros((npair, npair))
for k in range(npair):
    for m in range(k + 1):
        total = 0.0
        for s in (1, -1):
            for t in (1, -1):
                total += s * t * ch2.energy(
                    ch2.rotate(sol, d * (s * unit[k] + t * unit[m])))
        hess[k, m] = hess[m, k] = total / (4 * d * d)
hess_min = np.linalg.eigvalsh(hess)[0]
assert hess_min > 0

print("CH2 TRIPLET, ROHF/6-31G")
print(f"C-H {bond:.2f} angstrom, H-C-H {angle:.0f} degrees, "
      f"{npair} rotations")
print(f"energy {e_sol:.8f} Eh, lowest Hessian eigenvalue {hess_min:.4f} Eh")
print(f"largest gradient error against differences {grad_error:.1e} Eh")
common = ch2.rotate(sol, 0.01 * rng.normal(size=npair))
p_sol = ch2.projectors(sol)
factors = []
for name in CHOICES:
    r = ch2.effective(sol, name)
    # Full eigenvectors of R, sorted by the space they lie in.
    vec = np.linalg.eigh(r)[1]
    share = np.array([np.sum(vec[s] ** 2, axis=0) for s in ch2.spaces])
    regrouped = sol @ vec[:, np.argsort(np.argmax(share, axis=0),
                                        kind="stable")]
    assert abs(ch2.energy(regrouped) - e_sol) < 1e-9
    lev = ch2.levels(sol, name)
    print(f"{name}: top closed {lev[0][-1]:.4f}, open {lev[1][0]:.4f} to "
          f"{lev[1][-1]:.4f}, low virtual {lev[2][0]:.4f} Eh")
    is_ordered = ch2.ordered(sol, name)
    rho = np.inf
    if is_ordered:
        diff = np.array([[r[a, b] * (i == j) - r[i, j] * (a == b)
                          for b, j in ch2.pairs] for a, i in ch2.pairs])
        metric = ch2.weight[:, None] * diff
        mu, modes = eigh(hess, 0.5 * (metric + metric.T))
        lam = 1 - mu
        top = np.argmax(np.abs(lam))
        rho = abs(lam[top])
        mode = modes[:, top] / np.linalg.norm(modes[:, top])
        c = ch2.rotate(sol, 1e-5 * mode)
        errors = [np.linalg.norm(ch2.projectors(c) - p_sol)]
        for _ in range(3):
            c = ch2.step(c, name)
            errors.append(np.linalg.norm(ch2.projectors(c) - p_sol))
        measured = (errors[-1] / errors[0]) ** (1 / 3)
        assert abs(measured - rho) < 1e-3 * max(1.0, rho)
        factors.append(rho)
        print(f"  error factor: predicted {lam[top]:.4f}, "
              f"measured size {measured:.4f}")
    else:
        print("  not an aufbau fixed point")
    c, cyc, change = ch2.iterate(common, name, 1000, 1e-9)
    e_diff = ch2.energy(c) - e_sol
    returned = bool(change < 1e-9 and abs(e_diff) < 1e-8)
    assert returned == (is_ordered and rho < 1)
    print(f"  common start: returned {returned}, cycles {cyc}, last density "
          f"change {change:.1e}, E - E_sol {e_diff:.2e} Eh")
assert len(factors) >= 2 and max(factors) - min(factors) > 0.05

# ---- Scandium atom: level order at one fixed 3d1 4s2 solution ----
ion = gto.M(atom="Sc 0 0 0", basis="def2-svp", charge=3, spin=0, verbose=0)
ion_mf = scf.RHF(ion)
ion_mf.kernel()
assert ion_mf.converged
overlap, fock_ion = ion.intor("int1e_ovlp"), np.array(ion_mf.get_fock())
keys = [(lab[2][-1], lab[3]) for lab in ion.ao_labels(fmt=None)]
groups = {"closed": [], "open": [], "virtual": []}
# Orbitals of the spherical ion, one angular function at a time.
for key in sorted(set(keys)):
    ix = [k for k, other in enumerate(keys) if other == key]
    _, v = eigh(fock_ion[np.ix_(ix, ix)], overlap[np.ix_(ix, ix)])
    n_double = {"s": 4, "p": 2}.get(key[0], 0)
    for k in range(len(ix)):
        column = np.zeros(len(keys))
        column[ix] = v[:, k]
        if k < n_double:
            groups["closed"].append(column)
        elif key == ("d", "xy") and k == 0:
            groups["open"].append(column)
        else:
            groups["virtual"].append(column)
assert len(groups["closed"]) == 10 and len(groups["open"]) == 1
c_start = np.array(groups["closed"] + groups["open"] + groups["virtual"]).T
sc_eri = ion.intor("int2e")
atom = Rohf(ion.intor("int1e_kin") + ion.intor("int1e_nuc"), sc_eri, 10, 1)
c_atom, _, change = atom.iterate(c_start, "shifted", 1500, 1e-8)
assert change < 1e-8
e_atom = atom.energy(c_atom)
d_ao = [k for k, key in enumerate(keys) if key[0] == "d"]


def d_electrons(c):
    return np.diag(atom.projectors(c).sum(axis=0) @ overlap)[d_ao].sum()


assert abs(d_electrons(c_atom) - 1) < 0.05
mean_lev = atom.levels(c_atom, "mean")
alpha_lev = atom.levels(c_atom, "alpha-open")
orb = c_atom[:, 10]
j_dd = np.einsum("pqrs,p,q,r,s->", sc_eri, orb, orb, orb, orb, optimize=True)
assert abs(mean_lev[1][0] - alpha_lev[1][0] - j_dd / 2) < 1e-8
assert alpha_lev[1][0] < mean_lev[0][-1] < mean_lev[1][0]
print("SCANDIUM ATOM, ROHF/def2-SVP, 3d1 4s2 solution")
print(f"energy {e_atom:.6f} Eh, d electrons {d_electrons(c_atom):.4f}")
print(f"4s level {mean_lev[0][-1]:.4f} Eh, J_dd {j_dd:.4f} Eh")
print(f"open 3d level: alpha {alpha_lev[1][0]:.4f} Eh, "
      f"mean {mean_lev[1][0]:.4f} Eh")
print(f"lowest virtual level, mean choice {mean_lev[2][0]:.4f} Eh")
print("strict aufbau from this solution, cycles 1, 59 and 60:")
for name in CHOICES:
    is_ordered = atom.ordered(c_atom, name)
    c = c_atom
    record = {}
    for cycle in range(1, 61):
        c = atom.step(c, name)
        if cycle == 1:
            moved = np.linalg.norm(atom.projectors(c)
                                   - atom.projectors(c_atom))
            assert (moved < 1e-4) == is_ordered
        if cycle in (1, 59, 60):
            record[cycle] = (atom.energy(c) - e_atom, d_electrons(c))
    print(f"{name}: ordered {is_ordered}; E - E_start "
          + ", ".join(f"{e:.5f}" for e, _ in record.values())
          + " Eh; d electrons "
          + ", ".join(f"{q:.3f}" for _, q in record.values()))

print("finished without a failed check")
```

Printed output:

```
MODEL, three electrons in p and d, energies in Eh
h_p -2.00, h_d -2.36, J_pp 0.40, J_dd 0.80, J_pd 0.50, K_pd 0.04
E(p2 d1) -5.0000 Eh, E(p1 d2) -4.9600 Eh
E(p1 d2) - E(p2 d1): 0.0400 Eh = 1.088 eV
mean, start p2 d1: closed -1.120, open -1.000, final E -5.0000 Eh, cycles 1
mean, start p1 d2: closed -1.080, open -0.840, final E -4.9600 Eh, cycles 1
alpha-open, start p2 d1: closed -1.120, open -1.400, final E -4.9600 Eh, cycles 2
alpha-open, start p1 d2: closed -1.080, open -1.040, final E -4.9600 Eh, cycles 1
CH2 TRIPLET, ROHF/6-31G
C-H 1.08 angstrom, H-C-H 134 degrees, 46 rotations
energy -38.90678648 Eh, lowest Hessian eigenvalue 0.5608 Eh
largest gradient error against differences 2.4e-08 Eh
mean: top closed -0.5968, open -0.1408 to -0.0998, low virtual 0.2649 Eh
  error factor: predicted 0.4573, measured size 0.4573
  common start: returned True, cycles 21, last density change 5.7e-10, E - E_sol -4.26e-14 Eh
alpha-open: top closed -0.5968, open -0.4631 to -0.4023, low virtual 0.2649 Eh
  error factor: predicted -1.4402, measured size 1.4403
  common start: returned False, cycles 1000, last density change 3.1e-01, E - E_sol 1.31e-02 Eh
Roothaan: top closed -0.5507, open -0.1408 to -0.0998, low virtual 0.2310 Eh
  error factor: predicted -0.5234, measured size 0.5234
  common start: returned True, cycles 29, last density change 7.2e-10, E - E_sol 0.00e+00 Eh
shifted: top closed -0.5968, open 0.1592 to 0.2002, low virtual 0.8649 Eh
  error factor: predicted 0.6428, measured size 0.6428
  common start: returned True, cycles 37, last density change 7.5e-10, E - E_sol 1.42e-14 Eh
SCANDIUM ATOM, ROHF/def2-SVP, 3d1 4s2 solution
energy -759.627096 Eh, d electrons 1.0016
4s level -0.2093 Eh, J_dd 0.5921 Eh
open 3d level: alpha -0.3465 Eh, mean -0.0505 Eh
lowest virtual level, mean choice 0.0930 Eh
strict aufbau from this solution, cycles 1, 59 and 60:
mean: ordered True; E - E_start 0.00000, -0.00000, -0.00000 Eh; d electrons 1.002, 1.002, 1.002
alpha-open: ordered False; E - E_start 0.17298, 0.15442, 0.03719 Eh; d electrons 2.001, 2.002, 1.004
Roothaan: ordered True; E - E_start 0.00000, 0.00000, 0.00000 Eh; d electrons 1.002, 1.002, 1.002
shifted: ordered True; E - E_start 0.00000, 0.00000, 0.00000 Eh; d electrons 1.002, 1.002, 1.002
finished without a failed check
```
